# Incomplete Ionization of Aluminium Acceptors in 4H-SiC

## Problem

A p-type layer in a 4H-SiC power device has been made by aluminium implantation and annealing. It contains \(N_A=1\times10^{18}\ \mathrm{cm^{-3}}\) electrically active acceptors, uniformly distributed, and no donors. The acceptor level lies \(E_A=0.20\) eV above the valence-band edge. A neutral acceptor has \(g=4\) degenerate states, and an ionized one has a single state. The valence bands are represented by one parabolic band with density-of-states mass \(m=1.0\,m_0\), where \(m_0\) is the free-electron mass. The layer is in thermal equilibrium and neutral at every point.

1. Derive an equation for the hole density \(p\) from charge neutrality.
2. Find the ionized fraction of the acceptors at 300 K.
3. Find the Fermi level, and explain what the degeneracy does.
4. Find how the fraction changes up to 600 K, with \(E_A\), \(g\) and \(m\) held fixed.
5. Find what happens at 300 K if annealing leaves \(5\times10^{16}\ \mathrm{cm^{-3}}\) donor-like defects.
6. Judge which assumptions limit the accuracy of the answer.

## Solution

### 1. The neutrality equation

All energies are measured upward from the valence-band edge. The Fermi level is \(E_F\), and \(k\) is Boltzmann's constant.

**Free holes.** A valence state at depth \(\varepsilon\) below the edge has energy \(-\varepsilon\). The probability that it lacks its electron is

\[
1-\frac{1}{1+e^{(-\varepsilon-E_F)/kT}}
=\frac{1}{1+e^{(\varepsilon+E_F)/kT}}
\approx e^{-(\varepsilon+E_F)/kT}.
\]

The last form holds when \(e^{-E_F/kT}\ll1\), which part 3 confirms. For a parabolic band \(\varepsilon=\hbar^2k_w^2/2m\), where \(k_w\) is the wave number. With two spin states for each wave vector,

\[
p=e^{-E_F/kT}\;2\int\frac{d^3k_w}{(2\pi)^3}\,
e^{-\hbar^2k_w^2/2mkT}.
\]

The integral is a product of three equal Gaussian integrals. Each one, with its factor \(1/2\pi\), is

\[
\frac{1}{2\pi}\int_{-\infty}^{\infty}e^{-\hbar^2q^2/2mkT}\,dq
=\frac{1}{2\pi}\,\frac{\sqrt{2\pi mkT}}{\hbar}
=\frac{\sqrt{2\pi mkT}}{h}.
\]

Therefore

\[
p=N_Ve^{-E_F/kT},\qquad
N_V=2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}.
\]

**Acceptors.** An ionized acceptor holds one electron more than a neutral one, and its energy is higher by \(E_A\), the cost of lifting that electron from the valence-band edge. In the grand-canonical ensemble a state with energy \(U\) and \(N\) electrons has weight \(e^{-(U-NE_F)/kT}\). One ionized state competes with \(g\) neutral states, so

\[
\frac{N_A^-}{N_A-N_A^-}=\frac{1}{g}\,e^{-(E_A-E_F)/kT}.
\]

Solving for the ionized density gives

\[
N_A^-=\frac{N_A}{1+g\,e^{(E_A-E_F)/kT}}.
\]

The value \(g=4\) comes from two spin orientations of the bound hole and two upper valence bands, treated here as degenerate at the acceptor.

**Neutrality.** With \(n\) free electrons and \(N_D\) ionized donors, the positive and negative charges balance when

\[
p+N_D=n+N_A^-.
\]

Here \(N_D=0\), and \(n\) is negligible, as part 6 shows. Hence \(p=N_A^-\): each free hole has left one ionized acceptor behind.

The Fermi level is eliminated with \(e^{-E_F/kT}=p/N_V\). The second term in the denominator of \(N_A^-\) becomes

\[
g\,e^{E_A/kT}\,\frac{p}{N_V}=\frac{p}{K},
\qquad K=\frac{N_V}{g}\,e^{-E_A/kT},
\]

so that

\[
\frac{N_A^-}{N_A}=\frac{1}{1+p/K}.
\]

This relation gives \(K\) a direct meaning: it is the hole density at which half of the acceptors are ionized. Setting \(N_A^-=p\) and multiplying by \(N_A(1+p/K)\) gives \(p+p^2/K=N_A\), or

\[
\boxed{\frac{p^2}{N_A-p}=K.}
\]

**The same law without a Fermi level.** Consider a crystal of volume \(V\) with \(M=N_AV\) acceptors, of which \(j\) are ionized. The ionized sites can be chosen in \(\binom{M}{j}\) ways, the neutral sites contribute \(g^{M-j}\), and the \(j\) dilute holes contribute \((N_VV)^j/j!\). The total weight is

\[
W_j=\binom{M}{j}g^{M-j}e^{-jE_A/kT}\frac{(N_VV)^j}{j!}.
\]

The ratio of neighbouring weights is

\[
\frac{W_{j+1}}{W_j}=\frac{M-j}{j+1}\,\frac{1}{g}\,e^{-E_A/kT}\,\frac{N_VV}{j+1}
=\frac{(M-j)\,KV}{(j+1)^2}.
\]

The weight peaks where this ratio passes through one. For large \(j\) that means \(j^2/(M-j)=KV\), and division by \(V\) reproduces the boxed equation.

### 2. The ionized fraction at 300 K

Multiplying out the boxed equation gives \(p^2+Kp-KN_A=0\). The product of the two roots is \(-KN_A<0\), so one root is negative and must be rejected. The positive root is

\[
p=\frac{-K+\sqrt{K^2+4KN_A}}{2}
=\frac{2KN_A}{K+\sqrt{K^2+4KN_A}}.
\]

The second form follows on multiplying numerator and denominator by \(K+\sqrt{K^2+4KN_A}\). It avoids subtracting nearly equal numbers when \(K\) is large.

At 300 K, \(kT=0.02585\) eV and \(N_V=2.509\times10^{19}\ \mathrm{cm^{-3}}\). The Boltzmann factor is \(e^{-E_A/kT}=4.367\times10^{-4}\), and

\[
K=\frac{2.509\times10^{19}}{4}\times4.367\times10^{-4}
=2.74\times10^{15}\ \mathrm{cm^{-3}}.
\]

The square root in the solution is \(1.047\times10^{17}\ \mathrm{cm^{-3}}\), so

\[
p=\frac{2(2.74\times10^{15})(10^{18})}
{2.74\times10^{15}+1.047\times10^{17}}
=5.10\times10^{16}\ \mathrm{cm^{-3}}.
\]

The ionized fraction is

\[
x=\frac{p}{N_A}=0.051.
\]

**About five percent of the acceptors are ionized.** Summing the weights \(W_j\) for a crystal with 200,000 acceptors gives a mean fraction of 5.099 %, equal to the quadratic root to the digits shown.

Two limits explain the size of this number. With \(\kappa=K/N_A\), the root is

\[
x=\sqrt{\kappa+\frac{\kappa^2}{4}}-\frac{\kappa}{2}.
\]

For \(\kappa\ll1\) this becomes \(x\approx\sqrt\kappa-\kappa/2\). Here \(\kappa=2.74\times10^{-3}\), so the leading term is 5.23 % and the correction lowers it by 0.14 percentage points. The square root arises because the free holes and the ionized acceptors are equally numerous. In this limit \(p\approx\sqrt{KN_A}\): at fixed \(E_A\), four times the doping gives about twice the holes, and the ionized fraction halves.

For \(\kappa\gg1\), the equation \(x^2/(1-x)=\kappa\) gives \(1-x\approx1/\kappa\). Ionization is then nearly complete.

### 3. Fermi level and degeneracy

From \(p=N_Ve^{-E_F/kT}\),

\[
E_F=kT\ln\frac{N_V}{p}
=0.02585\ \mathrm{eV}\times\ln\frac{2.509\times10^{19}}{5.10\times10^{16}}
=0.160\ \mathrm{eV}.
\]

This also confirms the dilute-hole approximation, since \(e^{-E_F/kT}=p/N_V\approx0.002\).

The Fermi level lies 0.0397 eV below the acceptor level. The extra electron that would ionize the acceptor is therefore unlikely to be there. The occupation formula returns the same fraction:

\[
\frac{1}{1+4e^{0.0397/0.02585}}
\approx\frac{1}{1+4(4.65)}\approx0.051.
\]

Degeneracy favours the neutral state because a bound hole has four states available to it. In the weak-ionization limit \(x\propto g^{-1/2}\), so replacing \(g=4\) by \(g=1\) should nearly double the fraction. The full root rises from 5.1 % to 9.9 %. It falls slightly short of a factor of two because \(\kappa\) becomes four times larger: the leading term \(\sqrt\kappa\) doubles, but the negative correction \(-\kappa/2\) quadruples.

### 4. Temperature

Since \(N_V\propto T^{3/2}\), doubling the temperature from 300 to 600 K multiplies \(N_V\) by \(2^{3/2}=2.83\). The Boltzmann factor changes from \(4.367\times10^{-4}\) to its square root, 0.0209. Hence

\[
K(600\ \mathrm{K})
=\frac{2.83\times2.509\times10^{19}}{4}\times0.0209
\approx3.7\times10^{17}\ \mathrm{cm^{-3}}.
\]

Now \(\kappa\approx0.37\), and the weak-ionization formula no longer applies. The full root gives:

| Temperature (K) | Ionized fraction (%) |
|---:|---:|
| 300 | 5.1 |
| 400 | 15.7 |
| 500 | 30.1 |
| 600 | 45.1 |

With the stated parameters, slightly fewer than half of the acceptors are ionized at 600 K. The margin is small: the 600 K value becomes 51.5 % for \(E_A=0.18\) eV, 55 % for \(m=1.5\,m_0\) and 57 % for \(g=2\). The model also omits excited bound states of the hole. A hydrogen-like \(n=2\) shell (16 states, bound by about 0.034 eV for \(m=1.0\,m_0\) and a relative permittivity of 10) would hardly change the 300 K value but would lower the 600 K value to about 43 %. While ionization is weak, \(p\approx\sqrt{KN_A}\propto T^{3/4}e^{-E_A/2kT}\). The exponent contains half the acceptor energy, again because \(p\) and \(N_A^-\) rise together.

### 5. Donor-like defects

The Fermi level is close to the valence band, so donor levels well above it have given up their electrons. Neutrality is now \(N_A^-=p+N_D\). The ratio of ionized to neutral acceptors is still \(K/p\), as follows from \(N_A^-/N_A=1/(1+p/K)\). Therefore

\[
\frac{p+N_D}{N_A-N_D-p}=\frac{K}{p}
\quad\Longrightarrow\quad
\frac{p(p+N_D)}{N_A-N_D-p}=K.
\]

At fixed \(p\), adding donors increases the left side of the last equation. The left side also increases with \(p\), so \(p\) must fall to restore equality. Multiplying out gives

\[
p^2+(N_D+K)p-K(N_A-N_D)=0.
\]

For \(N_D=5\times10^{16}\ \mathrm{cm^{-3}}\), the coefficients are

\[
N_D+K=5.27\times10^{16}\ \mathrm{cm^{-3}},\qquad
K(N_A-N_D)=2.60\times10^{33}\ \mathrm{cm^{-6}}.
\]

The positive root is \(p=3.11\times10^{16}\ \mathrm{cm^{-3}}\). Donors amounting to five percent of the acceptors thus remove 39 % of the free holes.

The ionized acceptor density is \(p+N_D=8.1\times10^{16}\ \mathrm{cm^{-3}}\), so the ionized fraction rises to 8.1 %. The two changes are compatible: donors supply electrons to acceptors without creating valence-band holes. In a compensated layer the ionized fraction is therefore no longer the number of free holes per acceptor.

If \(N_D\) is much larger than both \(p\) and \(K\), the quadratic reduces to \(p\approx K(N_A-N_D)/N_D\). The hole density then varies with the full factor \(e^{-E_A/kT}\), in place of \(e^{-E_A/2kT}\). The present case at 300 K is not in this limit, because \(p\) is comparable to \(N_D\): the limiting formula gives \(5.2\times10^{16}\ \mathrm{cm^{-3}}\) instead of \(3.11\times10^{16}\ \mathrm{cm^{-3}}\). At 200 K the limit holds to about one percent.

### 6. What limits the answer

**Statistics and electrons.** The first Fermi–Dirac correction to the hole density at fixed \(E_F\) is a relative reduction of \((p/N_V)/2^{3/2}\approx0.07\,\%\). Because \(p\) varies roughly as the square root of \(K\), about half of this survives in the neutrality solution. A numerical solution with Fermi–Dirac holes gives a reduction of 0.035 %. With a band gap of 3.26 eV and a conduction-band density of states of \(2\times10^{19}\ \mathrm{cm^{-3}}\), the equilibrium electron density is about \(10^{-33}\ \mathrm{cm^{-3}}\). Both effects are negligible here.

**Material parameters.** These matter much more. In the weak-ionization limit,

\[
p\propto m^{3/4}g^{-1/2}e^{-E_A/2kT}.
\]

Changing one parameter at a time at 300 K, with the others held fixed, the full root gives:

- 7.4 % for \(E_A=0.18\) eV, and 3.5 % for 0.22 eV;
- 6.8 % for \(m=1.5\,m_0\), and 8.4 % for \(2.0\,m_0\);
- 7.1 % for \(g=2\).

The mass stands for several valence bands that are neither isotropic nor strictly parabolic. Density-of-states masses near \(2.6\,m_0\) are also used for 4H-SiC at room temperature; such a mass would give about 10 %. The statement "five percent" therefore belongs to a stated \(N_V\) as much as to a stated acceptor energy.

**Screening.** Mobile charge weakens the attraction between a hole and its acceptor. Suppose a small potential \(\phi\) is present. With elementary charge \(e\), the hole density changes by \(-pe\phi/kT\). Differentiating the occupation formula shows that the ionized acceptor density changes by \(+N_A^-(1-x)e\phi/kT\), provided bound holes can redistribute among acceptors. The induced charge density is thus

\[
\delta\rho=-\frac{e^2n_s}{kT}\,\phi,\qquad
n_s=p+N_A^-(1-x).
\]

Away from the central charge, Poisson's equation with permittivity \(\epsilon\) becomes \(\nabla^2\phi=\phi/\lambda^2\), where \(\lambda^{-2}=e^2n_s/(\epsilon kT)\). For a relative permittivity of 10, \(n_s=9.9\times10^{16}\ \mathrm{cm^{-3}}\) and \(\lambda=12\) nm.

The potential of a charge \(q\) is \(qe^{-r/\lambda}/(4\pi\epsilon r)\). Near the charge it differs from the unscreened potential by \(-q/(4\pi\epsilon\lambda)\). Building the charge up gradually from zero gives half the product of final charge and potential, an energy \(-q^2/(8\pi\epsilon\lambda)\). Ionization creates two charges, a hole and a negative acceptor, so while ionization is weak its cost falls by approximately

\[
\Delta E=\frac{e^2}{4\pi\epsilon\lambda}\approx0.012\ \mathrm{eV}.
\]

If 0.20 eV were the energy of an isolated acceptor, this first estimate of the shift would raise the fraction to about 6.4 %. The additional charges would strengthen the screening and raise the fraction slightly further. If 0.20 eV is instead the effective level at the stated doping, as assumed in the main result, the shift is already included and must not be subtracted again. The value is an estimate: a sphere of radius \(\lambda\) contains on average \(4\pi\lambda^3n_s/3\approx0.7\) screening charges, too few for a smooth screening cloud to be accurate.

**The real layer.** Aluminium is a usual acceptor in 4H-SiC, and a level near 0.2 eV is a rough typical value. The mass and permittivity used here are also rough. In an implanted layer \(N_A\) must count active aluminium, not the implanted dose. If half of an intended \(10^{18}\ \mathrm{cm^{-3}}\) were active, \(p\) would fall by about 30 % at fixed \(E_A\) (29 % in the weak limit \(p\approx\sqrt{KN_A}\)). Residual donor-like damage can matter as much, as part 5 shows.

The result also applies only to neutral material. In a depletion region in steady state, where \(p\ll K\), the relation \(N_A^-/N_A=1/(1+p/K)\) gives almost complete ionization. At 300 K the ionization reaches 90 % after about 0.13 V of band bending, so the edge of the region is only partly ionized. Deeper inside, the fixed charge density is close to \(-eN_A\), although only about one acceptor in twenty supplies a free hole in the neutral layer at 300 K.

## Numbers as computed

```
Acceptor density N_A: 1.00e+18 cm^-3
Acceptor level E_A: 0.20 eV
Neutral-acceptor degeneracy g: 4 (no unit)
Hole density-of-states mass: 1.00 m0
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Valence density N_V, formula: 2.5094e+19 cm^-3
Valence density N_V, state sum: 2.5094e+19 cm^-3
Boltzmann factor exp(-E_A/kT): 4.3666e-04 (no unit)
Mass-action constant K: 2.7394e+15 cm^-3
Hole density p, formula: 5.0988e+16 cm^-3
Hole density p, numerical neutrality: 5.0970e+16 cm^-3
Ionized fraction, formula: 5.099 %
Ionized fraction, canonical sum: 5.099 %
Acceptors in canonical sum: 200000 (count)
Ionized fraction, weak limit: 5.234 %
Fermi level above valence edge: 0.1603 eV
Acceptor level minus Fermi level: 0.0397 eV
Ionized fraction with g=1: 9.93 %
Ionized fraction with g=2: 7.13 %
Ionized fraction at 300 K: 5.10 %
Ionized fraction at 400 K: 15.68 %
Ionized fraction at 500 K: 30.15 %
Ionized fraction at 600 K: 45.11 %
Compensating donor density: 5.00e+16 cm^-3
Hole density with donors: 3.106e+16 cm^-3
Ionized acceptor fraction with donors: 8.10 %
Ionized fraction for mass 1.5 m0: 6.85 %
Ionized fraction for mass 2.0 m0: 8.42 %
Ionized fraction for E_A=0.18 eV: 7.41 %
Ionized fraction for E_A=0.22 eV: 3.49 %
Fermi-Dirac change of p: -0.035 %
Band gap used: 3.26 eV
Conduction density at 300 K: 2.0e+19 cm^-3
Electron density at 300 K: 1.7e-33 cm^-3
Relative permittivity used: 10.0 (no unit)
Screening density: 9.931e+16 cm^-3
Screening length: 11.99 nm
Estimated level lowering: 0.0120 eV
Ionized fraction after lowering: 6.39 %
```
